# From the Gilbert equation to the Landau-Lifshitz form for a macrospin, part 2

A small magnetic element of volume \(V\) is uniformly magnetized, with magnetization \(M_s\mathbf m\), where \(M_s\) is fixed and \(\mathbf m\) is a unit vector. Its moment is \(\mathcal M=M_sV\) and its magnetic energy is \(E\). The effective field, written as a flux density in tesla, is

\[
\mathbf B=-\frac{1}{\mathcal M}\frac{\partial E}{\partial\mathbf m}.
\]

The motion obeys the Gilbert equation

\[
\frac{d\mathbf m}{dt}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\frac{d\mathbf m}{dt}, \tag{1}
\]

with \(\gamma=g\mu_B/\hbar>0\) and a dimensionless damping constant \(\alpha\), taken here as constant in time and greater than zero. With \(\mathbf v=d\mathbf m/dt\) and \(\mathbf T=-\gamma\,\mathbf m\times\mathbf B\), it reads

\[
\mathbf v-\alpha\,\mathbf m\times\mathbf v=\mathbf T. \tag{2}
\]

If \(\mathbf B\) does not depend on \(d\mathbf m/dt\), the Gilbert equation is equivalent to the explicit Landau-Lifshitz form

\[
\frac{d\mathbf m}{dt}=-\gamma'\left[\mathbf m\times\mathbf B+\alpha\,\mathbf m\times(\mathbf m\times\mathbf B)\right],
\qquad \gamma'=\frac{\gamma}{1+\alpha^2}. \tag{9}
\]

"The divisor" means \(1+\alpha^2\), which stands under both terms. In a numerical test, the precession and relaxation coefficients, in units of \(\gamma\), agreed with \(1/(1+\alpha^2)\) and \(\alpha/(1+\alpha^2)\) to within \(3.3\times10^{-16}\).

If a current adds a torque term \(\boldsymbol\tau\), perpendicular to \(\mathbf m\), to the right side of (1), the right side of (9) gains

\[
\frac{\boldsymbol\tau+\alpha\,\mathbf m\times\boldsymbol\tau}{1+\alpha^2}. \tag{6}
\]

The explicit form is now applied to the motion in an axial field and to the reversal of a memory layer. The first problem is this:

### (g) Let the field point along the z axis, with component B_z. Find the equations for the polar angle θ and the azimuth φ, and solve them for constant B_z.

**Solution.** Put \(\mathbf m=(\sin\theta\cos\varphi,\ \sin\theta\sin\varphi,\ \cos\theta)\). The unit vectors of growing \(\theta\) and \(\varphi\) are

\[
\mathbf e_\theta=(\cos\theta\cos\varphi,\ \cos\theta\sin\varphi,\ -\sin\theta),\qquad
\mathbf e_\varphi=(-\sin\varphi,\ \cos\varphi,\ 0).
\]

The first product is \(\mathbf m\times\mathbf e_z=(m_y,-m_x,0)=-\sin\theta\,\mathbf e_\varphi\). The second is \(\mathbf m\times(\mathbf m\times\mathbf e_z)=\cos\theta\,\mathbf m-\mathbf e_z\). Its horizontal component along \((\cos\varphi,\sin\varphi,0)\) is \(\cos\theta\sin\theta\), and its vertical component is \(\cos^2\theta-1=-\sin^2\theta\), so it equals \(\sin\theta\,\mathbf e_\theta\). Equation (9) becomes

\[
\dot\theta\,\mathbf e_\theta+\sin\theta\,\dot\varphi\,\mathbf e_\varphi
=\gamma'B_z\sin\theta\,\mathbf e_\varphi-\alpha\gamma'B_z\sin\theta\,\mathbf e_\theta ,
\]

and comparing components gives

\[
\dot\varphi=\frac{\gamma B_z}{1+\alpha^2},\qquad
\dot\theta=-\frac{\alpha\gamma B_z}{1+\alpha^2}\,\sin\theta. \tag{10}
\]

These equations hold also when \(B_z\) depends on \(\theta\) or on time. For constant \(B_z\), separate the variables. The derivative of \(\ln\tan(\theta/2)\) is \(1/[2\sin(\theta/2)\cos(\theta/2)]=1/\sin\theta\), so

\[
\tan\frac{\theta(t)}2=\tan\frac{\theta(0)}2\;e^{-\Gamma t},\qquad
\Gamma=\frac{\alpha\gamma B_z}{1+\alpha^2}. \tag{11}
\]

For \(B_z>0\) the moment spirals towards \(+z\). The precession rate falls steadily as \(\alpha\) grows. The relaxation rate \(\Gamma\) rises as \(\alpha\gamma B_z\) for weak damping, has its largest value \(\gamma B_z/2\) at \(\alpha=1\), and falls as \(\gamma B_z/\alpha\) for strong damping. Their ratio \(\Gamma/\dot\varphi=\alpha\) is free of the divisor.

### (h) Suppose that the divisor is left out of both terms of (9). How does the motion change?

**Solution.** Call the square bracket in (9), multiplied by \(-\gamma\), \(\mathbf N(\mathbf m)\), and let \(\mathbf B\) depend on \(\mathbf m\) but not explicitly on time. The Gilbert motion obeys \(d\mathbf m/dt=\mathbf N/(1+\alpha^2)\). With the new time variable \(s=t/(1+\alpha^2)\), the chain rule gives

\[
\frac{d\mathbf m}{ds}=(1+\alpha^2)\frac{d\mathbf m}{dt}=\mathbf N(\mathbf m),
\]

which is the equation without the divisor. From the same start, both equations therefore follow the same path on the sphere. The undivided one runs through it faster, by the factor \(1+\alpha^2\).

This was tested in a field without axial symmetry, with components \((100,\ 50\,m_y,\ 300\,m_z-500)\) mT, for \(\alpha=0.5\) and a start at \(10^\circ\) from the \(z\) axis. The undivided equation after 0.04 ns and the Gilbert equation after \(1.25\times0.04=0.05\) ns gave the same \(\mathbf m\), to within \(2\times10^{-5}\) in each component. At equal times of 0.04 ns the two vectors were more than 0.01 apart.

If the field has its own time dependence, the paths are in general different. In the variable \(s\) the field would have to be taken at the time \((1+\alpha^2)s\), so its course would need to be compressed as well. A pulse of given length would end at a different point of the path. The path also changes if the divisor is left out of one term alone, because the ratio of relaxation to precession is then no longer \(\alpha\).

### (i) A layer has its easy axis along z, with anisotropy field B_k. A constant field B_a > B_k is applied along −z. Find the time and the number of turns needed to go from θ₀ to θ₁ > θ₀.

**Solution.** Here \(B_k\) is the net anisotropy field, from which the demagnetizing field of the layer has already been subtracted. With \(u=\cos\theta\), the energy and the field are

\[
\frac{E}{\mathcal M}=-\tfrac12B_ku^2+B_au,\qquad
B_z=-\frac{1}{\mathcal M}\frac{dE}{du}=B_ku-B_a. \tag{12}
\]

Since \(B_a>B_k\) and \(u\le1\), \(B_z\) is negative throughout. By (10), \(\theta\) then grows and \(\varphi\) decreases. For \(B_a<B_k\) the field would vanish at \(u=B_a/B_k\), and a moment starting nearer to \(+z\) than this would return to \(+z\).

The number of turns follows on dividing the two equations (10). The field, \(\gamma\) and the divisor cancel:

\[
\frac{d\varphi}{d\theta}=-\frac{1}{\alpha\sin\theta},\qquad
\frac{\Delta\varphi}{2\pi}=-\frac{1}{2\pi\alpha}\ln\frac{\tan(\theta_1/2)}{\tan(\theta_0/2)}. \tag{13}
\]

For the time, use \(\dot u=-\sin\theta\,\dot\theta=\alpha\gamma'(1-u^2)(B_ku-B_a)\). This is negative, and \(u\) falls from \(u_0=\cos\theta_0\) to \(u_1=\cos\theta_1\). Exchanging the limits of integration absorbs the sign:

\[
t=\frac{1+\alpha^2}{\alpha\gamma}\,I,\qquad
I=\int_{u_1}^{u_0}\frac{du}{(1-u^2)(B_a-B_ku)}. \tag{14}
\]

Split the integrand into partial fractions,

\[
\frac{1}{(1-u)(1+u)(B_a-B_ku)}=\frac{P}{1-u}+\frac{Q}{1+u}+\frac{R}{B_a-B_ku}.
\]

Multiplying by each denominator in turn and setting \(u\) to its zero, \(u=1\), \(u=-1\) and \(u=B_a/B_k\), gives

\[
P=\frac{1}{2(B_a-B_k)},\qquad Q=\frac{1}{2(B_a+B_k)},\qquad R=-\frac{B_k^2}{B_a^2-B_k^2}.
\]

The integral of \(R/(B_a-B_ku)\) is \(-(R/B_k)\ln(B_a-B_ku)\), in which the two minus signs cancel. Hence \(I=F(u_0)-F(u_1)\) with

\[
F(u)=-\frac{\ln(1-u)}{2(B_a-B_k)}+\frac{\ln(1+u)}{2(B_a+B_k)}
+\frac{B_k\ln(B_a-B_ku)}{B_a^2-B_k^2}. \tag{15}
\]

The fields under the logarithm are numbers in a chosen unit; a change of unit adds the same constant to \(F(u_0)\) and \(F(u_1)\) and drops out of \(I\).

For a small starting angle \(1-u_0\approx\theta_0^2/2\), and the first term contributes \(\ln(1/\theta_0)/(B_a-B_k)\) to \(I\), apart from a constant. The time grows without limit as \(\theta_0\to0\), because the torque vanishes at the pole.

### (j) Evaluate the result for B_k = 300 mT, B_a = 500 mT, α = 0.01, and a reversal from 10° to 170°. Then vary α with everything else held fixed.

**Solution.** The free-electron value \(g=2.0023\) gives \(\gamma=176.086\) rad/(ns T). In tesla, the three coefficients in (15) are \(1/0.4=2.5\), \(1/1.6=0.625\) and \(0.3/0.16=1.875\). With \(u_0=0.98481\) and \(u_1=-0.98481\),

\[
F(u_0)=10.467+0.428-2.975=7.920,\qquad
F(u_1)=-1.714-2.617-0.429=-4.760,
\]

in units of 1/T. The difference is \(I=12.680\) per tesla, and

\[
t=\frac{1.0001\times12.680}{0.01\times176.086}\ \text{ns}=7.202\ \text{ns}.
\]

For the turns, \(\ln(\tan85^\circ/\tan5^\circ)=4.8725\), and \(4.8725/(2\pi\times0.01)=77.55\). The moment goes round about 78 times, in the negative sense. Its precession frequency rises from 5.73 GHz at the start, where \(B_z=-204.6\) mT, to 22.29 GHz at the end, where \(B_z=-795.4\) mT. Direct integration of the Gilbert equation, with (2) solved for the rate at each instant, also gives 7.2019 ns and 77.548 turns.

Other values of \(\alpha\), with the fields, angles and \(g\) unchanged, give:

| \(\alpha\) | \(1/(1+\alpha^2)\) | \(\alpha/(1+\alpha^2)\) | time (ns) | turns |
|---|---|---|---|---|
| 0.01 | 0.9999 | 0.0100 | 7.202 | 77.5 |
| 0.10 | 0.9901 | 0.0990 | 0.727 | 7.75 |
| 0.50 | 0.8000 | 0.4000 | 0.180 | 1.55 |
| 0.80 | 0.6098 | 0.4878 | 0.148 | 0.97 |
| 1.00 | 0.5000 | 0.5000 | 0.144 | 0.78 |
| 1.25 | 0.3902 | 0.4878 | 0.148 | 0.62 |
| 2.00 | 0.2000 | 0.4000 | 0.180 | 0.39 |

The time in (14) is proportional to \((1+\alpha^2)/\alpha=\alpha+1/\alpha\), which is smallest at \(\alpha=1\) and unchanged when \(\alpha\) is replaced by \(1/\alpha\). This is why 0.80 and 1.25 give equal times, although the paths differ in their number of turns. Both properties rest on the axial field, which makes \(I\) independent of \(\alpha\); in a field without axial symmetry, as in a film magnetized in its plane, the time does not factor in this way and the fastest reversal need not occur at \(\alpha=1\). Without the divisor the time would be proportional to \(1/\alpha\) and would have no minimum. At \(\alpha=1\) it would be 0.072 ns, half the correct value. At \(\alpha=0.01\) the omission shortens the reversal by 0.72 ps, or 0.01% of the Gilbert time.

### (k) How does this model compare with a real memory layer?

**Solution.** The fields and damping in part (j) are rough typical values for a perpendicular CoFeB free layer on MgO. To complete the set, take a diameter of 30 nm, a thickness of 1.5 nm, \(M_s=1000\) kA/m, an exchange stiffness \(A=15\) pJ/m and a temperature of 300 K. Damping near 1 is far from typical of such layers; those rows of the table show the mathematics. The uniform opposing field is also a simplification, since memory cells of this type are usually written by a current, whose torque enters through (6). Another assumption that fails is that of a definite starting angle without thermal agitation.

By (12), the energy barrier without applied field is \(\tfrac12\mathcal MB_k\), which is 38.4 times \(k_BT\) here. That is low for a memory meant to hold data for ten years, where roughly 60 is a usual aim. Before the field is switched on, the angles in the well around \(+z\) are distributed as \(\sin\theta\,\exp(-38.4\sin^2\theta)\), the solid angle times the Boltzmann factor. The 10%, 50% and 90% points of this distribution lie at \(3.0^\circ\), \(7.8^\circ\) and \(14.3^\circ\). If the field is switched on suddenly, they lead to reversal times of 10.6, 7.9 and 6.2 ns.

Agitation during the reversal is left out even of these times. Its importance can be judged from the energy released on leaving the pole, which for small angles is \(\tfrac12\mathcal M(B_a-B_k)\theta^2\) by (12). It reaches \(k_BT\) only at \(11.3^\circ\), beyond the assumed start. In the early stage, the effect of thermal kicks is therefore comparable with that of the steady torque. The 7.2 ns is a time scale at zero temperature, not a prediction for one switching event.

Three modest shifts of the parameters, each applied alone and given relative to 7.2 ns, change the time by less than the spread from 6.2 to 10.6 ns caused by the starting angle, but by far more than the 0.01% due to the divisor:

- A stray field of 10 mT changes the time by \(-3.2\%\) if it adds to \(B_a\), and by \(+3.4\%\) if it opposes it.
- Taking \(g=2.1\) changes it by \(-4.7\%\).
- Damping larger by 20% changes it by \(-16.7\%\). The time goes nearly as \(1/\alpha\), and the damping of such layers can differ between samples by a factor of two or more, which would halve or double the time and exceed that spread.

For such a layer, keeping the divisor is a matter of correct form rather than of visible accuracy.

Uniform magnetization can be examined at the start of the reversal. The exchange energy density \(A|\nabla\mathbf m|^2\) gives the field \((2A/M_s)\nabla^2\mathbf m\). For a small tilt \(\mathbf m_\perp\) that varies with wavenumber \(k\), this is \(-(2A/M_s)k^2\mathbf m_\perp\), which exerts the same torque as an axial field \(+(2A/M_s)k^2\). In a disc of radius \(R\) with free edges, the lowest non-uniform tilt varies as the Bessel function \(J_1(kr)\) times the cosine of the azimuth, with zero slope at the edge, so \(kR=1.841\). The exchange field is then 452 mT. In the limit of small tilt, where \(m_z\approx1\), the net axial field is \(300-500=-200\) mT for the uniform tilt, which grows, and \(-200+452=252\) mT for the non-uniform one, which is held back. For the assumed \(A\), this supports the macrospin picture for the first stage. The exchange field is proportional to \(A\) and falls to 200 mT at about 6.6 pJ/m, where the margin is gone; the exchange stiffness of so thin a layer is not well known and may lie well below 15 pJ/m. The estimate also leaves out the dipolar field of the non-uniform tilt, which can lower the margin by some tens of mT, and it does not settle what happens at large angles.

The values used here are listed in the numerical output below.

## Table of computed values

```
gamma (free-electron g = 2.0023): 176.086 rad/(ns T)
largest error of both measured coefficients: 3.3e-16
diameter 30 nm, thickness 1.5 nm
Ms 1000 kA/m, exchange stiffness 15 pJ/m
anisotropy field Bk 300 mT, opposing Ba 500 mT
alpha 0.01, temperature 300 K
start 10 deg, end 170 deg
at start: Bz -204.6 mT, precession 5.73 GHz
at end: Bz -795.4 mT, precession 22.29 GHz
reversal integral: 12.6802 1/T
reversal time, closed form: 7.2019 ns
reversal time, Gilbert trajectory: 7.2019 ns
alpha | 1/(1+a^2) | a/(1+a^2) | time (ns) | turns (sign = sense)
 0.01 | 0.99990 | 0.01000 | 7.2019 | -77.548
 0.10 | 0.99010 | 0.09901 | 0.7273 | -7.755
 0.50 | 0.80000 | 0.40000 | 0.1800 | -1.551
 0.80 | 0.60976 | 0.48780 | 0.1476 | -0.969
 1.00 | 0.50000 | 0.50000 | 0.1440 | -0.775
 1.25 | 0.39024 | 0.48780 | 0.1476 | -0.620
 2.00 | 0.20000 | 0.40000 | 0.1800 | -0.388
divisor omitted, alpha 0.01: time shorter by 0.72 ps (0.0100 %)
divisor omitted, alpha 1: time 0.0720 ns
Neglected effects at alpha 0.01 (change of reversal time):
barrier / kT: 38.4
thermal start angle, 10% quantile: 3.0 deg -> 10.58 ns
thermal start angle, 50% quantile: 7.8 deg -> 7.91 ns
thermal start angle, 90% quantile: 14.3 deg -> 6.22 ns
angle where energy drop equals kT: 11.3 deg
stray field -10 mT added to Ba: +3.4 %
stray field +10 mT added to Ba: -3.2 %
g = 2.1: -4.7 %
alpha 20% larger: -16.7 %
exchange field of first non-uniform mode: 452 mT
net field at start, uniform mode: -200 mT
net field at start, non-uniform mode: 252 mT
```
